# Does the Biolek window preserve charge control in a memristor model?: verification in Python

```python
"""
Result under test: a memristor state x driven through the Biolek window is not
a function of net charge. For exponent p = 1, normalized charges +1 and -1
take x from 0 to tanh(1), and then to a value above 0.
State law:      dx/dt = i * f(x, i), with i the normalized current.
Biolek window:  f = 1 - (x - s)**(2p), s = 0 for i > 0 and s = 1 for i < 0.
Charge scale:   q0 = L**2 / (mobility * Ron); normalized charge = charge / q0.
Resistance:     R(x) = Ron*x + Roff*(1 - x).
The state law is integrated in time and compared with derived formulas.
"""
from itertools import permutations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp


def biolek(x, current, p=1):
    step = 1.0 if current <= 0 else 0.0
    return 1.0 - (x - step) ** (2 * p)


def state_only_window(x, current, p=1):
    return 1.0 - (2.0 * x - 1.0) ** (2 * p)


def pulse(x, charge, window=biolek, p=1, duration=1.0, shape="square"):
    """Integrate the state law in time through one current pulse."""
    def current(t):
        if shape == "square":
            return charge / duration
        return charge * np.pi / (2 * duration) * np.sin(np.pi * t / duration)

    def rate(t, state):
        i = current(t)
        return [i * window(state[0], i, p)]

    run = solve_ivp(rate, (0.0, duration), [x], method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert run.success
    return run.y[0, -1]


def formula_up(x, charge):
    return np.tanh(np.arctanh(x) + charge)


def formula_down(x, charge):
    return 1.0 - np.tanh(np.arctanh(1.0 - x) + charge)


# Charges +1 and -1 from x = 0, and independence of pulse shape and duration
x_up = pulse(0.0, 1.0)
x_back = pulse(x_up, -1.0)
assert abs(x_up - formula_up(0.0, 1.0)) < 1e-8
assert abs(x_back - formula_down(np.tanh(1.0), 1.0)) < 1e-8
assert abs(x_up - 0.762) < 5e-4 and abs(x_back - 0.154) < 5e-4
x_up_sine = pulse(0.0, 1.0, duration=7.0, shape="sine")
x_back_sine = pulse(x_up_sine, -1.0, duration=0.2, shape="sine")
assert abs(x_back_sine - x_back) < 1e-8

# Reversed order of the same two charges
x_negative_first = pulse(0.0, -1.0)
x_reversed = pulse(x_negative_first, 1.0)
assert abs(x_negative_first) < 1e-12
assert abs(x_reversed - np.tanh(1.0)) < 1e-8

# The x-only window 4*x*(1 - x): all six orders return, logistic law holds
start = 0.3
returns_state_only, returns_biolek = [], []
for order in permutations([0.4, -0.7, 0.3]):
    xs, xb = start, start
    for charge in order:
        xs = pulse(xs, charge, window=state_only_window)
        xb = pulse(xb, charge)
    returns_state_only.append(xs)
    returns_biolek.append(xb)
assert max(abs(x - start) for x in returns_state_only) < 1e-8
assert max(returns_biolek) - min(returns_biolek) > 1e-2
logistic = 1.0 / (1.0 + (1.0 / start - 1.0) * np.exp(-4 * 0.4))
assert abs(pulse(start, 0.4, window=state_only_window) - logistic) < 1e-8

# Local shift after a small pair of opposite charges, p = 2
shift_formula = (1 - start) ** 4 - start ** 4
shift_rates, shift_errors = [], []
for small in (1e-3, 5e-4):
    end = pulse(pulse(start, small, p=2), -small, p=2)
    shift_rates.append((end - start) / small)
    shift_errors.append(abs(shift_rates[-1] - shift_formula))
assert shift_errors[0] < 2e-3
assert 1.8 < shift_errors[0] / shift_errors[1] < 2.2

# Repeated unit pairs forget the start and settle on one loop
t1 = np.tanh(1.0)
loop_low = (-(2 - t1) + np.sqrt(4 - 3 * t1 ** 2)) / (2 * t1)
lows_from_zero = []
for first in (0.0, 1.0):
    x = first
    for cycle in range(12):
        loop_top = pulse(x, 1.0)
        x = pulse(loop_top, -1.0)
        if first == 0.0:
            lows_from_zero.append(x)
    assert abs(x - loop_low) < 1e-8
    assert abs(loop_top - (1 - loop_low)) < 1e-8

# Small zero-mean ripple pulls the state towards one half
ripple_start = 0.9
ripple_ends, ripple_errors = [], []
for small, pairs in ((0.01, 50), (0.005, 100)):
    x = ripple_start
    for cycle in range(pairs):
        x = pulse(pulse(x, small), -small)
    ripple_formula = 0.5 + (ripple_start - 0.5) * np.exp(-2 * small * pairs)
    ripple_ends.append(x)
    ripple_errors.append(abs(x - ripple_formula))
    assert ripple_errors[-1] < small
assert 1.7 < ripple_errors[0] / ripple_errors[1] < 2.3

# Larger exponents: each branch must consume unit charge in the quadrature
exponent_table = []
for p in (1, 2, 5, 10):
    top = pulse(0.0, 1.0, p=p)
    low = pulse(top, -1.0, p=p)
    charge_up = quad(lambda u: 1 / (1 - u ** (2 * p)), 0, top)[0]
    charge_down = quad(lambda u: 1 / (1 - u ** (2 * p)), 1 - top, 1 - low)[0]
    assert abs(charge_up - 1) < 1e-6 and abs(charge_down - 1) < 1e-6
    exponent_table.append((p, top, low))
table_lows = [row[2] for row in exponent_table]
assert all(a > b > 0 for a, b in zip(table_lows, table_lows[1:]))

# Worked cell: illustrative values for a vacancy-drift CeO2 film
length_nm = 50.0
area_um2 = 1.0
mobility_cm2 = 1e-11       # oxygen vacancies, cm2/(V s)
r_on, r_off = 1e5, 5e5     # ohm
drive_current = 1e-5       # A
temperature = 300.0        # K
migration_ev = 0.6         # vacancy migration energy
hop_nm = 0.27              # vacancy hop distance
k_film, k_sink = 5.0, 100.0  # thermal conductivity, W/(m K)
breakdown_mvcm = 3.0
barrier_ev = 1.0           # electron injection barrier

length = length_nm * 1e-9
area = area_um2 * 1e-12
mobility = mobility_cm2 * 1e-4
q0 = length ** 2 / (mobility * r_on)
pulse_time = q0 / drive_current


def cell_pulse(w_nm, current):
    """Move the boundary (nm) by the field in the conducting region."""
    def speed(t, w):
        field = r_on * current / length
        return [1e9 * mobility * field * biolek(w[0] / length_nm, current)]
    run = solve_ivp(speed, (0, pulse_time), [w_nm], method="DOP853",
                    rtol=1e-10, atol=1e-11)
    assert run.success
    return run.y[0, -1]


w_up = cell_pulse(0.0, drive_current)
w_back = cell_pulse(w_up, -drive_current)
assert abs(w_up / length_nm - np.tanh(1.0)) < 1e-8
assert abs(w_back / length_nm - formula_down(np.tanh(1.0), 1.0)) < 1e-8


def resistance(x):
    return r_on * x + r_off * (1 - x)


r_start, r_up, r_back = (resistance(w / length_nm) for w in (0, w_up, w_back))
field_on = r_on * drive_current / length
field_off = r_off * drive_current / length

# Sizes of neglected effects. The hopping gain is for a field along a hop;
# the heating is for uniform current through the area and a thick heat sink.
thermal_v = const.k * temperature / const.e
diffusivity = mobility * thermal_v / 2      # vacancy charge is 2e
smear_nm = 1e9 * np.sqrt(2 * diffusivity * 2 * pulse_time)
shelf_time = length ** 2 / diffusivity


def hop_gain(field):
    u = 2 * hop_nm * 1e-9 * field / (2 * thermal_v)
    return np.sinh(u) / u


power = drive_current ** 2 * r_off
radius = np.sqrt(area / np.pi)
heating = power * (length / (2 * k_film * area) + 1 / (4 * k_sink * radius))
mobility_gain = np.exp(migration_ev / thermal_v
                       * (1 - temperature / (temperature + heating)))
exit_point = min(length, barrier_ev / field_off)


def decay_rate(z):
    energy = max(barrier_ev - field_off * z, 0.0) * const.e
    return np.sqrt(2 * const.m_e * energy) / const.hbar


tunnel_exponent = 2 * exit_point * quad(
    lambda s: decay_rate(s * exit_point), 0, 1)[0]

print(f"p=1: x after charge +1 from 0: {x_up:.4f}")
print(f"p=1: x after the following charge -1: {x_back:.4f}")
print(f"same with half-sine pulses, 7 and 0.2 time units: {x_back_sine:.4f}")
print(f"reversed order, x after -1 then +1: {x_reversed:.4f}")
print(f"three charges 0.4, -0.7, 0.3 in all orders, start x: {start:.2f}")
print(f"  x-only window, end x: {min(returns_state_only):.4f}"
      f" to {max(returns_state_only):.4f}")
print(f"  Biolek window, end x: {min(returns_biolek):.4f}"
      f" to {max(returns_biolek):.4f}")
print(f"p=2, x=0.3: shift per unit charge, formula: {shift_formula:.4f}")
print(f"  integrated, pair size 0.001: {shift_rates[0]:.4f}")
print(f"  integrated, pair size 0.0005: {shift_rates[1]:.4f}")
print("low x after unit pairs 1, 2, 3: "
      + ", ".join(f"{x:.4f}" for x in lows_from_zero[:3]))
print(f"limiting loop, low and high x: {loop_low:.4f}, {1-loop_low:.4f}")
print(f"ripple from x={ripple_start}, 50 pairs of 0.01: {ripple_ends[0]:.4f}")
print(f"ripple, 100 pairs of 0.005: {ripple_ends[1]:.4f}")
print(f"ripple, averaged formula: {ripple_formula:.4f}")
for p, top, low in exponent_table:
    print(f"p={p}: x after +1: {top:.4f}, after -1: {low:.4f}")
print("CeO2 cell, illustrative inputs:")
print(f"thickness: {length_nm:.0f} nm; area: {area_um2:.0f} um2")
print(f"vacancy mobility: {mobility_cm2:.0e} cm2/(V s)")
print(f"Ron: {r_on/1e3:.0f} kohm; Roff: {r_off/1e3:.0f} kohm")
print(f"current: {drive_current*1e6:.0f} uA; temperature: {temperature:.0f} K")
print(f"migration energy: {migration_ev:.1f} eV; hop: {hop_nm:.2f} nm")
print(f"thermal conductivity film, sink: {k_film:.0f}, {k_sink:.0f} W/(m K)")
print(f"breakdown field: {breakdown_mvcm:.0f} MV/cm")
print(f"electron barrier: {barrier_ev:.1f} eV")
print("CeO2 cell, results:")
print(f"charge scale q0: {q0*1e6:.1f} uC; pulse time: {pulse_time:.2f} s")
print(f"boundary after + pulse: {w_up:.2f} nm")
print(f"boundary after - pulse: {w_back:.2f} nm")
print(f"resistance at start: {r_start/1e3:.1f} kohm")
print(f"resistance after + pulse: {r_up/1e3:.1f} kohm")
print(f"resistance after - pulse: {r_back/1e3:.1f} kohm")
print(f"shortfall from start: {(r_start-r_back)/1e3:.1f} kohm"
      f" = {100*(r_start-r_back)/r_start:.1f} %")
print(f"voltage at start: {r_off*drive_current:.2f} V")
print(f"field, conducting region: {field_on/1e8:.2f} MV/cm")
print(f"field, resistive region: {field_off/1e8:.2f} MV/cm")
print("Neglected effects:")
print(f"vacancy diffusivity: {diffusivity*1e4:.2e} cm2/s")
print(f"free smear in the same time without current: {smear_nm:.1f} nm")
print(f"free smear / residual displacement: {smear_nm/w_back:.2f}")
print(f"diffusion time scale (not retention) L^2/D: {shelf_time:.0f} s")
print(f"hopping gain, conducting region: {hop_gain(field_on):.3f}")
print(f"hopping gain, resistive region: {hop_gain(field_off):.3f}")
print(f"largest power: {power*1e6:.0f} uW; heating: {heating:.2f} K")
print(f"mobility factor from heating: {mobility_gain:.3f}")
print(f"field / breakdown field: {field_off/1e8/breakdown_mvcm:.2f}")
print(f"tunnelling exponent (free mass): {tunnel_exponent:.1f}")
print("PASS")
```

Running it gives:

```
p=1: x after charge +1 from 0: 0.7616
p=1: x after the following charge -1: 0.1537
same with half-sine pulses, 7 and 0.2 time units: 0.1537
reversed order, x after -1 then +1: 0.7616
three charges 0.4, -0.7, 0.3 in all orders, start x: 0.30
  x-only window, end x: 0.3000 to 0.3000
  Biolek window, end x: 0.2653 to 0.6548
p=2, x=0.3: shift per unit charge, formula: 0.2320
  integrated, pair size 0.001: 0.2311
  integrated, pair size 0.0005: 0.2316
low x after unit pairs 1, 2, 3: 0.1537, 0.1717, 0.1737
limiting loop, low and high x: 0.1739, 0.8261
ripple from x=0.9, 50 pairs of 0.01: 0.6446
ripple, 100 pairs of 0.005: 0.6459
ripple, averaged formula: 0.6472
p=1: x after +1: 0.7616, after -1: 0.1537
p=2: x after +1: 0.8592, after -1: 0.0875
p=5: x after +1: 0.9366, after -1: 0.0381
p=10: x after +1: 0.9669, after -1: 0.0196
CeO2 cell, illustrative inputs:
thickness: 50 nm; area: 1 um2
vacancy mobility: 1e-11 cm2/(V s)
Ron: 100 kohm; Roff: 500 kohm
current: 10 uA; temperature: 300 K
migration energy: 0.6 eV; hop: 0.27 nm
thermal conductivity film, sink: 5, 100 W/(m K)
breakdown field: 3 MV/cm
electron barrier: 1.0 eV
CeO2 cell, results:
charge scale q0: 25.0 uC; pulse time: 2.50 s
boundary after + pulse: 38.08 nm
boundary after - pulse: 7.68 nm
resistance at start: 500.0 kohm
resistance after + pulse: 195.4 kohm
resistance after - pulse: 438.5 kohm
shortfall from start: 61.5 kohm = 12.3 %
voltage at start: 5.00 V
field, conducting region: 0.20 MV/cm
field, resistive region: 1.00 MV/cm
Neglected effects:
vacancy diffusivity: 1.29e-13 cm2/s
free smear in the same time without current: 11.4 nm
free smear / residual displacement: 1.48
diffusion time scale (not retention) L^2/D: 193 s
hopping gain, conducting region: 1.007
hopping gain, resistive region: 1.192
largest power: 50 uW; heating: 0.47 K
mobility factor from heating: 1.037
field / breakdown field: 0.33
tunnelling exponent (free mass): 68.3
PASS
```
